# Excess optical phonons per electron in a heated GaN channel

## Problem

In the channel of a GaN transistor each electron gives a net power $P=10$ nW to optical phonons of energy $E_{\rm ph}=92$ meV. A disturbed optical-phonon population returns to equilibrium with the lifetime $\tau=1$ ps.

(a) Estimate the mean number $N$ of excess optical phonons per electron in a steady state.

(b) Does reabsorption of phonons by the electrons change the estimate?

(c) How strongly is a single phonon mode occupied?

(d) How far do acoustic losses, a hot lattice and an uncertain lifetime move the result?

"Excess" means above the thermal population at the lattice temperature. The power is net: energy emitted minus energy reabsorbed, per unit time. For the channel take these rough typical values: sheet density $n_s=10^{13}$ cm$^{-2}$, thickness $d=5$ nm, drift velocity $v=10^7$ cm/s, effective mass $m=0.2\,m_e$ and heated length 3 µm.

## Solution

### (a) Emission against decay

**The electrons.** A field $F$ supplies the power $eFv$ to an electron of drift velocity $v$. In a steady state the mean electron energy is constant, so this power leaves at the same rate. Let all of it go to optical phonons of one energy. If $R_{\rm em}$ and $R_{\rm abs}$ are the mean emission and absorption rates per electron, then

$$
P=eFv=E_{\rm ph}(R_{\rm em}-R_{\rm abs}),\qquad
R\equiv R_{\rm em}-R_{\rm abs}=\frac{P}{E_{\rm ph}} .
$$

**The phonons.** Let an optical phonon decay into two phonons of lower energy, with $E_1+E_2=E_{\rm ph}$. Write $n$ for the occupation of the optical mode and $n_1,n_2$ for those of the product modes. Creating a phonon in a mode of occupation $n_i$ carries the factor $1+n_i$, and destroying one carries the factor $n_i$. With a rate constant $\Gamma$, decay minus the reverse process gives the net loss

$$
L=\Gamma\left[n(1+n_1)(1+n_2)-(n+1)n_1n_2\right].
$$

Multiplying out, the two terms $n\,n_1n_2$ cancel:

$$
L=\Gamma\left[n(1+n_1+n_2)-n_1n_2\right]
=\Gamma(1+n_1+n_2)(n-n_0),\qquad
n_0=\frac{n_1n_2}{1+n_1+n_2}.
$$

If the product modes are thermal at temperature $T$, then $n_0$ is the thermal occupation of the optical mode. To see this, add one to $n_0$:

$$
1+n_0=\frac{(1+n_1)(1+n_2)}{1+n_1+n_2},
\qquad
\frac{n_0}{1+n_0}=\frac{n_1}{1+n_1}\,\frac{n_2}{1+n_2}
=e^{-(E_1+E_2)/k_BT}=e^{-E_{\rm ph}/k_BT}.
$$

The last ratio is that of a Planck distribution at energy $E_{\rm ph}$. The loss is therefore proportional to the excess $n-n_0$, with

$$
\frac1\tau=\Gamma(1+n_1+n_2).
$$

Within this decay channel the law is linear for a large excess as well as a small one, provided that the product modes stay thermal. If they heat up, $n_0$ rises above its value at the lattice temperature and $\tau$ becomes shorter. With that shorter $\tau$, the formula below counts the excess above the raised level.

**The balance.** Let $r_q$ be the net rate at which all the electrons together feed mode $q$. Then

$$
\frac{dn_q}{dt}=r_q-\frac{n_q-n_0}{\tau}.
$$

Sum over the modes and divide by the number of electrons. The sum of $r_q$ becomes $R$, and the sum of $n_q-n_0$ becomes $N$:

$$
\frac{dN}{dt}=\frac{P}{E_{\rm ph}}-\frac N\tau .
$$

Setting the derivative to zero gives

$$
\boxed{N=\frac{P\tau}{E_{\rm ph}}}
$$

**The number.** Since 92 meV is $1.474\times10^{-20}$ J,

$$
N=\frac{(1.0\times10^{-8}\ {\rm W})(1.0\times10^{-12}\ {\rm s})}
{1.474\times10^{-20}\ {\rm J}}=0.678\approx0.7 .
$$

The same result follows from two times. A power of 10 nW is 62.4 meV/ps, so an electron collects the energy of one phonon in $92/62.4=1.47$ ps. Each excess phonon survives for 1 ps on average. The mean number present is the ratio $1/1.47\approx0.7$. A value below one is no contradiction, because $N$ is an average over many electrons and over time.

**Two extensions.** If $P$ is switched on at $t=0$ and then held constant, the balance equation has the solution

$$
N(t)=\frac{P\tau}{E_{\rm ph}}\left(1-e^{-t/\tau}\right).
$$

For $t\ll\tau$ this becomes $N\approx Pt/E_{\rm ph}$: the phonons accumulate and hardly decay. The steady-state formula thus needs a power that has been steady for several lifetimes.

If the modes have different lifetimes $\tau_q$, each has the steady excess $r_q\tau_q$. Summing these shows that $\tau$ is replaced by the mean of $\tau_q$ weighted with the net emission $r_q$.

### (b) Reabsorption

At fixed net power, and with one lifetime for all modes, reabsorption does not change $N$. It returns energy to the electron, which must emit it again, and the difference $R_{\rm em}-R_{\rm abs}$ remains $P/E_{\rm ph}$. Multiplying the gross rate $R_{\rm em}$ by $\tau$ would count the same energy repeatedly. If the lifetimes differ, reabsorption shifts the weights $r_q$ between modes and $N$ does change. For two equally coupled modes of 0.3 and 3 ps, equal feeding gives the arithmetic mean $\tau=1.65$ ps. Strong reabsorption equalizes the occupations, so that $r_q\propto1/\tau_q$, and gives the harmonic mean 0.55 ps.

A small model shows the size of this effect. An electron moves on a ladder of 15 levels spaced by $E_{\rm ph}$ and exchanges quanta with one phonon mode, whose occupation is allowed to reach 40. The field lifts the electron by one level at a time. The spontaneous emission rate is chosen as 8 per ps, and the mode decays into two thermal phonons at 300 K with $\tau=1$ ps. The stationary probabilities of all joint states are found from the rate equations, without using the formula for $N$.

At an input power of 10.0 nW the model has 0.678 excess phonons, in agreement with $P\tau/E_{\rm ph}$. Its gross emission rate is 6.34 per ps, which is 9.35 times the net rate. Gross emission times lifetime would thus give about 6.3 phonons instead of 0.68. The factor 9.35 belongs to this model and its chosen coupling; it is not a property of GaN.

With three times the drive the input power is 29.94 nW. It falls slightly short of 30 nW because an electron on the top level cannot be lifted further. The excess is then 2.03, again equal to $P\tau/E_{\rm ph}$.

### (c) Occupation of a mode

$N$ counts phonons per electron. Stimulated emission and reabsorption depend on the occupation of each mode, so the phonons must be shared out among the modes that the electrons can reach.

Take an electron of kinetic energy 200 meV in a parabolic band, with wave number $k$. After emission its wave number $k'$ obeys

$$
k'^2=k^2-\frac{2mE_{\rm ph}}{\hbar^2}.
$$

The phonon takes up the wave vector $\mathbf q=\mathbf k-\mathbf k'$. As the angle between $\mathbf k$ and $\mathbf k'$ runs from zero to $\pi$, $q$ runs from $k-k'=0.272$ nm$^{-1}$ to $k+k'=1.778$ nm$^{-1}$. Electrons moving in all directions reach the whole spherical shell between these radii. One phonon branch has $1/(2\pi)^3$ modes per unit volume of the crystal and of wave-vector space, so the density of reachable modes is

$$
g=\frac{1}{(2\pi)^3}\,\frac{4\pi}{3}\left[(k+k')^3-(k-k')^3\right]
=\frac{(k+k')^3-(k-k')^3}{6\pi^2}=9.45\times10^{19}\ {\rm cm^{-3}}.
$$

A direct count of the allowed modes in a periodic box of side 120 nm gives $9.42\times10^{19}$ cm$^{-3}$.

The electron density is $n_s/d=2.0\times10^{19}$ cm$^{-3}$. If the excess phonons stay within the channel thickness and in this shell, the mean excess occupation is

$$
\overline{\Delta n}=\frac{N\,n_s/d}{g}
=\frac{0.678\times2.0\times10^{19}}{9.45\times10^{19}}\approx0.14 .
$$

The thermal occupation at 300 K is 0.029, so the excess is about five times the thermal population. The modes are far from equilibrium, although there is less than one excess phonon per electron.

This is a rough size, and it depends strongly on the chosen electron energy: at the same $N$, an energy of 120 meV would give 0.51 and 400 meV would give 0.04. The phonon wavelengths $2\pi/q$ lie between about 3.5 and 23 nm, comparable with the channel thickness, so a bulk count of modes is crude. The model electron is crude too: confinement to 5 nm restricts its motion largely to the plane, and its final energy of 108 meV lies below the Fermi energy found in the last section, where many states are occupied. Without screening, the squared strength of the polar coupling varies as $1/q^2$. Emission then favours modes of small $q$ and, taken alone, would fill them far above the mean. Reabsorption limits this: if drift is neglected, electrons in a thermal distribution of temperature $T_e$ cannot drive a mode beyond its Planck occupation at $T_e$. At the drift velocity taken here the neglect is poor. For a phonon travelling along the drift, $E_{\rm ph}$ must be compared with $\hbar qv$, which is already 66 meV at $q=1$ nm$^{-1}$, and such modes can exceed that limit.

### (d) What moves the estimate

**Acoustic losses.** Some power goes directly to acoustic phonons. For a longitudinal wave of frequency $\omega$ in a crystal of volume $V$ and mass density $\rho$, the squared displacement amplitude for spontaneous emission is $\hbar/(2\rho V\omega)$. The deformation potential $D$ gives an energy $Dq$ per unit displacement. The piezoelectric field gives $G=e\,e_{\rm pz}/\varepsilon$, where $e_{\rm pz}$ is the piezoelectric constant and $\varepsilon$ the permittivity. The first energy follows the strain and the second the displacement. These are a quarter period out of phase, so the squares add. Screening is left out, and one value of $e_{\rm pz}$ is used for all directions.

Fermi's golden rule, with each emission weighted by the energy $\hbar\omega$, gives

$$
P_{\rm ac}=\sum_{\mathbf q}\frac{2\pi}{\hbar}\,
\frac{\hbar(D^2q^2+G^2)}{2\rho V\omega}\,\hbar\omega\,
\delta(E_{\mathbf k}-E_{\mathbf k-\mathbf q})
=\frac{\pi\hbar}{\rho V}\sum_{\mathbf q}(D^2q^2+G^2)\,
\delta(E_{\mathbf k}-E_{\mathbf k-\mathbf q}).
$$

The small phonon energy has been dropped inside the delta function. With $\mu$ the cosine of the angle between $\mathbf k$ and $\mathbf q$, the argument is $\hbar^2(2kq\mu-q^2)/2m$. Its zero lies at $\mu=q/2k$, which requires $q\le2k$, and the integral over $\mu$ yields $m/(\hbar^2kq)$. Replacing the sum by $V/(4\pi^2)\int q^2\,dq\,d\mu$,

$$
P_{\rm ac}=\frac{m}{4\pi\rho\hbar k}\int_0^{2k}(D^2q^3+G^2q)\,dq
=\frac{m}{4\pi\rho\hbar k}\left(4D^2k^4+2G^2k^2\right)
=\frac{mk}{\pi\rho\hbar}\left(D^2k^2+\frac{G^2}{2}\right).
$$

Take the rough values $D=8.3$ eV, $e_{\rm pz}=0.5$ C/m$^2$, $\varepsilon=8.9\,\varepsilon_0$ and $\rho=6.15$ g/cm$^3$. The 200 meV electron then loses 0.217 nW. Keeping the phonon energy in the delta function, with a sound speed of 8 km/s, changes this to 0.207 nW. The loss is about 2% of 10 nW. If the total power is held at 10 nW, $N$ falls by the same small fraction. Absorption and stimulated emission of acoustic phonons are omitted, so this is a size and not a bound.

**A hot lattice.** From part (a), $1/\tau$ is proportional to $1+n_1+n_2$. For decay products of roughly 69 and 23 meV this factor is 1.772 at 300 K and 2.438 at 450 K. The 69 meV product is itself a transverse optical phonon; $N$ counts the 92 meV phonons alone. If the lifetime is 1 ps at 300 K, then at 450 K and the same power

$$
\tau=\frac{1.772}{2.438}\ {\rm ps}=0.727\ {\rm ps},\qquad
N=0.678\times0.727=0.49 .
$$

If 1 ps is already the lifetime at the operating temperature, this correction must not be applied.

**The lifetime.** $N$ is proportional to $\tau$. Between 0.3 and 3 ps it runs from 0.20 to 2.0 at fixed power, a far larger change than the acoustic one.

## A few cases

| Case | $P$ (nW) | $\tau$ (ps) | $N$ |
|---|---:|---:|---:|
| Stated problem | 10 | 1 | 0.68 |
| Short lifetime | 10 | 0.3 | 0.20 |
| Long lifetime | 10 | 3 | 2.0 |
| Lattice at 450 K | 10 | 0.73 | 0.49 |
| Tripled drive | 29.9 | 1 | 2.0 |

The third and fifth rows nearly coincide because $N$ depends on the product $P\tau$.

## The estimate beside a real transistor

The assumed power corresponds to a field $F=P/(ev)=6.24$ kV/cm, about 0.2% of a rough breakdown field of 3 MV/cm. The heat per area is $n_sP=10^5$ W/cm$^2$. Over a heated length of 3 µm this makes 3 W per millimetre of gate width, a heat load of the size met in GaN power transistors. The match is in the total only: here it comes from about 1.9 V across the channel at $en_sv=1.6$ A/mm, whereas a power transistor runs at tens of volts. Lifetimes inferred for GaN range roughly from a few tenths of a picosecond to a few picoseconds, so 1 ps is a middle value; the short values are those reported at high electron densities like the one taken here. At the electron density of part (c) the bulk plasma energy is about 160 meV, taking a high-frequency permittivity of $5.35\,\varepsilon_0$. In a thin sheet the plasma energy falls towards zero at long wavelength and crosses the phonon energy on the way. Optical phonons can therefore mix with oscillations of the electron gas. Their energy and lifetime then depend on the electron density, which the single values used here leave out.

A working transistor is not heated uniformly: at high drain voltage the field and the heat concentrate near the drain edge of the gate. If the same total heat fell on one third of the length at unchanged electron density, the local power would be 30 nW per electron and $N$ would be about 2. This is a mild case. At tens of volts the local field can approach 1 MV/cm, where $eFv=1.6$ µW and the formula gives $N$ of order 100, shared among the fewer electrons of a depleted region. An electron then crosses 0.1 µm in about one lifetime, so a local steady balance of its energy is itself doubtful. Phonon transport does little to smooth this out. At a rough group velocity of 1 km/s an optical phonon travels 1 nm in its lifetime, against a heated length of 3000 nm.

At the lattice temperature the electron gas would be degenerate. With the two-dimensional density of states $m/(\pi\hbar^2)$, spin included, one filled subband has the Fermi energy $\pi\hbar^2n_s/m=120$ meV, well above $k_BT=26$ meV at 300 K. Heating of the driven electrons weakens the degeneracy, but their temperature has not been computed here, and at this drift velocity they may stay degenerate. Where final states are still blocked, this alters the separate emission and absorption rates, and hence the field needed for a given power. It does not alter $N$ at fixed $P$ and $\tau$, since the balance uses the net power alone. Most of the values behind these estimates are listed in the numerical output.

## Values computed for the example and the checks

```
Power per electron: 10.0 nW
Same power: 62.4 meV/ps
Phonon energy: 92.0 meV
Phonon energy: 1.4740e-20 J
Phonon lifetime: 1.00 ps
Net emission rate: 0.6784 per ps
Excess phonons per electron: 0.6784
Excess for lifetime 0.3 ps: 0.20
Excess for lifetime 3.0 ps: 2.04
Model coupling rate: 8.0 per ps
Model power: 10.0000 nW
Model excess phonons: 0.6784
Model gross emission rate: 6.340 per ps
Model gross/net emission: 9.35
Model excess at triple drive: 2.0315
Model power at triple drive: 29.944 nW
Sheet density: 1.0e+13 cm^-2
Channel thickness: 5.0 nm
Drift velocity: 1.0e+07 cm/s
Electron mass: 0.20 m_e
Field: 6.24 kV/cm
Rough breakdown field: 3.0 MV/cm
Field/breakdown field: 0.0021
Heat per area: 1.00e+05 W/cm^2
Heated length: 3.0 um
Heat per gate width: 3.00 W/mm
Fermi energy (one subband): 119.7 meV
Thermal energy at 300 K: 25.85 meV
Thermal occupation at 300 K: 0.0293
Thermal occupation at 450 K: 0.1028
Hot-electron energy: 200 meV
Smallest phonon wave number: 0.272 nm^-1
Largest phonon wave number: 1.778 nm^-1
Electron density: 2.00e+19 cm^-3
Reachable mode density: 9.45e+19 cm^-3
Counted mode density: 9.42e+19 cm^-3
Mean excess per mode: 0.144
Deformation potential: 8.3 eV
Piezoelectric constant: 0.50 C/m^2
Relative permittivity: 8.9
Mass density: 6.15 g/cm^3
Sound speed: 8.0 km/s
Acoustic loss, elastic: 0.217 nW
Acoustic loss, inelastic: 0.207 nW
Acoustic share of power: 2.2 %
Daughter phonon 1: 69 meV
Daughter phonon 2: 23 meV
Decay factor 1+n1+n2 at 300 K: 1.772
Decay factor 1+n1+n2 at 450 K: 2.438
Lifetime at 450 K: 0.727 ps
Excess phonons at 450 K: 0.493
Phonon group velocity: 1.0 km/s
Phonon travel in a lifetime: 1.0 nm
```
